# Stationary occupancies and negative covariance of two Coulomb-coupled traps

Suppose two electron traps in a gate oxide are treated as independent. Each is given its own Fermi occupation, and the variances of their threshold-voltage shifts are added. If the traps lie close together, both steps are wrong. An electron on one trap raises the energy needed to fill the other, so the mean occupancies change and the fluctuations partly cancel. In the example below, independent traps would be filled with probabilities 0.75 and 0.53, while the coupled ones have 0.66 and 0.36. The joint distribution is needed, and detailed balance determines it without knowledge of the individual capture times.

## Model and rates

Let $n_i=0$ or $1$ be the number of electrons on trap $i=1,2$. The energy is

$$E(n_1,n_2)=\varepsilon_1n_1+\varepsilon_2n_2+Un_1n_2, \tag{1}$$

with $U>0$ for repulsion. A second electron on the same trap is excluded. The filled state of trap $i$ has degeneracy $g_i$ relative to the empty state; $g_i=2$ for one electron of either spin.

The product term keeps its sign if an empty trap is positively charged. Write the charge of trap $i$ as $-e(n_i-a_i)$, where $a_i=0$ for a trap neutral when empty and $a_i=1$ for one neutral when filled. The interaction is then

$$U(n_1-a_1)(n_2-a_2)=Un_1n_2-a_2Un_1-a_1Un_2+a_1a_2U .$$

The linear terms shift the levels and the last is a constant. The coefficient of $n_1n_2$ remains $+U$.

Both traps exchange electrons with a reservoir at temperature $T$ and Fermi level $\mu$. With $n$ electrons on the other trap, trap $i$ gains or loses an electron at energy $\varepsilon_i+Un$, where the reservoir occupation is $f$. The capture and emission rates are

$$c_i(n)=g_i\Gamma_i(n)f,\qquad e_i(n)=\Gamma_i(n)(1-f). \tag{2}$$

The factor $g_i$ counts the states available for capture. The positive prefactor $\Gamma_i(n)$ may depend on the neighbour. Since $f/(1-f)=e^{-(\varepsilon_i+Un-\mu)/kT}$, it cancels from the ratio:

$$r_i(n)\equiv\frac{c_i(n)}{e_i(n)}=x_iu^n,\quad x_i=g_ie^{-(\varepsilon_i-\mu)/kT},\quad u=e^{-U/kT}. \tag{3}$$

No low-density approximation was made, so (3) also holds for a degenerate channel. If capture involves lattice relaxation, the rates differ from (2), but detailed balance requires the same ratio, with $\varepsilon_i$ read as the thermodynamic charging level.

## The stationary distribution

Let $P_{n_1n_2}$ be the joint probability. The four states form a cycle, $00\to10\to11\to01\to00$, with net probability currents

$$\begin{aligned}
J_a&=c_1(0)P_{00}-e_1(0)P_{10},\\
J_b&=c_2(1)P_{10}-e_2(1)P_{11},\\
J_c&=e_1(1)P_{11}-c_1(1)P_{01},\\
J_d&=e_2(0)P_{01}-c_2(0)P_{00}.
\end{aligned}\tag{4}$$

Each probability changes by inflow minus outflow:

$$\dot P_{00}=J_d-J_a,\quad \dot P_{10}=J_a-J_b,\quad \dot P_{11}=J_b-J_c,\quad \dot P_{01}=J_c-J_d. \tag{5}$$

In a stationary state all four currents therefore equal one number $J$. All four probabilities are also positive. If one were zero, its outflow would vanish, so its inflow would have to vanish too. With positive rates its neighbours would then be zero, and by repetition all four would be, which contradicts normalization. We may therefore divide by probabilities.

Suppose $J>0$. The four lines of (4) give, in order,

$$\frac{P_{10}}{P_{00}}<r_1(0),\quad \frac{P_{11}}{P_{10}}<r_2(1),\quad \frac{P_{11}}{P_{01}}>r_1(1),\quad \frac{P_{01}}{P_{00}}>r_2(0). \tag{6}$$

Multiplying the first pair and then the second pair gives

$$r_2(0)r_1(1)<\frac{P_{11}}{P_{00}}<r_1(0)r_2(1). \tag{7}$$

By (3), however, both outer products equal $ux_1x_2$, a contradiction. For $J<0$ every inequality reverses and the contradiction is the same. Hence $J=0$, and each transition is balanced separately by its reverse.

The first, fourth and second lines of (4) now yield

$$P_{10}=x_1P_{00},\qquad P_{01}=x_2P_{00},\qquad P_{11}=ux_2P_{10}=ux_1x_2P_{00}.$$

The third line is satisfied as well, since $ux_1P_{01}=ux_1x_2P_{00}$. Normalization fixes $P_{00}$:

$$P_{00}=\frac1Z,\quad P_{10}=\frac{x_1}{Z},\quad P_{01}=\frac{x_2}{Z},\quad P_{11}=\frac{ux_1x_2}{Z}, \tag{8}$$

$$Z=1+x_1+x_2+ux_1x_2. \tag{9}$$

Every stationary solution had to take this form, so it is unique. The prefactors $\Gamma_i(n)$ set how fast it is reached but do not appear in it.

Direct hopping between the traps leaves (8) stationary if it obeys detailed balance at the common Fermi level. The rates then satisfy $h_{10\to01}/h_{01\to10}=x_2/x_1=P_{01}/P_{10}$, so the added current $h_{10\to01}P_{10}-h_{01\to10}P_{01}$ is zero.

Adding the states in which a given trap is filled gives the mean occupancies,

$$\langle n_1\rangle=\frac{x_1(1+ux_2)}{Z},\qquad \langle n_2\rangle=\frac{x_2(1+ux_1)}{Z}. \tag{10}$$

For $U=0$ we have $u=1$ and $Z=(1+x_1)(1+x_2)$, so each occupancy returns to the independent value $x_i/(1+x_i)$.

## The sign of the covariance

The product $n_1n_2$ equals one in state 11 and zero otherwise, so the covariance is

$$\begin{aligned}
C&=\langle n_1n_2\rangle-\langle n_1\rangle\langle n_2\rangle\\
&=P_{11}-(P_{10}+P_{11})(P_{01}+P_{11})\\
&=P_{11}(1-P_{10}-P_{01}-P_{11})-P_{10}P_{01}\\
&=P_{11}P_{00}-P_{10}P_{01}.
\end{aligned}\tag{11}$$

The last line uses normalization. Inserting (8),

$$C=\frac{ux_1x_2-x_1x_2}{Z^2}=-\frac{(1-u)x_1x_2}{Z^2}. \tag{12}$$

All factors except $1-u$ are positive for finite levels and $T>0$. Repulsion means $u<1$, hence $C<0$. For $U=0$ the covariance vanishes, and for an attractive interaction it is positive. If trap 2 is described by its hole number $1-n_2$, the covariance with $n_1$ is $-C$: the sign belongs to electron numbers on both traps.

Two other forms show what $C$ means. Let $p_n$ be the probability that trap 1 is filled, given $n$ electrons on trap 2. From (8),

$$p_0=\frac{x_1}{1+x_1},\qquad p_1=\frac{ux_1}{1+ux_1}. \tag{13}$$

With $q=\langle n_2\rangle$, we have $\langle n_1n_2\rangle=p_1q$ and $\langle n_1\rangle=p_1q+p_0(1-q)$. Therefore

$$C=p_1q-p_1q^2-p_0q(1-q)=(p_1-p_0)\,q(1-q). \tag{14}$$

The covariance is the change $p_1-p_0$ in the filling probability of trap 1 when trap 2 is filled rather than empty, weighted by the variance of trap 2. For repulsion this change is negative.

It also gives a static response. Keep $\varepsilon_1,\mu,U$ and $T$ fixed and vary $\varepsilon_2$. Since $\partial x_2/\partial\varepsilon_2=-x_2/kT$,

$$\begin{aligned}
-kT\frac{\partial\langle n_1\rangle}{\partial\varepsilon_2}
&=x_2\frac{\partial}{\partial x_2}\frac{x_1(1+ux_2)}{Z}\\
&=\frac{x_1x_2\,[uZ-(1+ux_2)(1+ux_1)]}{Z^2}.
\end{aligned}$$

In the bracket, $uZ=u+ux_1+ux_2+u^2x_1x_2$, while the product is $1+ux_1+ux_2+u^2x_1x_2$. The difference is $u-1$, so

$$C=-kT\,\frac{\partial\langle n_1\rangle}{\partial\varepsilon_2}. \tag{15}$$

Raising the level of trap 2 tends to empty it, and for repulsion trap 1 fills in response.

## Dependence on the Fermi level, and a bound

Absorb the degeneracies into $\tilde\varepsilon_i=\varepsilon_i-kT\ln g_i$, so that $x_i=e^{(\mu-\tilde\varepsilon_i)/kT}$. Divide $Z$ by $\sqrt{x_1x_2}$. The terms $x_1+x_2$ give

$$\sqrt{\frac{x_1}{x_2}}+\sqrt{\frac{x_2}{x_1}}=2\cosh\frac{\tilde\varepsilon_1-\tilde\varepsilon_2}{2kT},$$

independent of $\mu$. For the other two terms, note that

$$\sqrt{ux_1x_2}=e^{(\mu-\mu_0)/kT},\qquad \mu_0=\tfrac12(\tilde\varepsilon_1+\tilde\varepsilon_2+U). \tag{16}$$

Hence

$$\frac{1+ux_1x_2}{\sqrt{x_1x_2}}=\sqrt u\left(\frac1{\sqrt{ux_1x_2}}+\sqrt{ux_1x_2}\right)=2\sqrt u\cosh\frac{\mu-\mu_0}{kT}.$$

Equation (12) becomes

$$C=-\frac{1-u}{4\left[\sqrt u\cosh\dfrac{\mu-\mu_0}{kT}+\cosh\dfrac{\tilde\varepsilon_1-\tilde\varepsilon_2}{2kT}\right]^2}. \tag{17}$$

At fixed levels, $U$ and $T$, the covariance is thus even in $\mu-\mu_0$ and largest in magnitude at $\mu_0$, where $ux_1x_2=1$ and the empty and doubly filled pairs are equally likely. Far from $\mu_0$ on either side it decays as $e^{-2|\mu-\mu_0|/kT}$, because the pair is then almost surely empty or full.

Each hyperbolic cosine is at least one. For $U>0$ this gives

$$|C|\le\frac{1-u}{4(1+\sqrt u)^2}=\frac{1-\sqrt u}{4(1+\sqrt u)}=\frac14\tanh\frac{U}{4kT}. \tag{18}$$

The first step uses $1-u=(1-\sqrt u)(1+\sqrt u)$, and the second uses $\sqrt u=e^{-U/2kT}$. Equality requires $\tilde\varepsilon_1=\tilde\varepsilon_2$ and $\mu=\mu_0$.

For weak coupling, $1-u\simeq U/kT$, and to leading order (12) becomes

$$C\simeq-\frac{U}{kT}\,\frac{x_1}{(1+x_1)^2}\,\frac{x_2}{(1+x_2)^2},$$

which is $-U/kT$ times the product of the independent variances. For $U\gg kT$ at fixed $x_i$, $u\to0$ and double filling disappears. Then $C\to-\langle n_1\rangle\langle n_2\rangle$, and the bound approaches $1/4$.

## When detailed balance is lost

The currents (4) also show how far the sign survives. Let the $r_i(n)$ be arbitrary positive ratios, and define $R=P_{11}P_{00}/(P_{10}P_{01})$. By (11), $C=P_{10}P_{01}(R-1)$. If $J\ge0$, the inequalities (6), with equality allowed, give

$$\frac{r_1(1)}{r_1(0)}\le R\le\frac{r_2(1)}{r_2(0)}. \tag{19}$$

The lower limit follows from $R=(P_{11}/P_{01})/(P_{10}/P_{00})$, the upper one from $R=(P_{11}/P_{10})/(P_{01}/P_{00})$. For $J\le0$ both inequalities reverse. In either case $R$ lies between the two ratios. If an electron on each trap lowers the capture-to-emission ratio of the other, $R<1$ and $C<0$, even when $J\ne0$.

This covers traps that each have one reservoir of their own and exchange no electrons directly. Different Fermi levels then merely put $\mu_i$ into $x_i$, and (8) stands. Direct hopping is not contained in (4). Between different Fermi levels it drives a current through the pair and can reverse the sign: if hopping from trap 1 to trap 2 is fast and nearly one-way, $P_{10}$ becomes small and (11) can be positive. Without such hopping, temperature differences can be treated too. Different temperatures give $r_i(1)/r_i(0)=e^{-U/kT_i}<1$; then (8) fails, but the covariance stays negative.

A trap that exchanges with both channel and gate can behave differently, since repulsion also changes the tunnelling rates. Take two identical traps with $g=1$ and $U=kT$, their levels $10kT$ below the channel Fermi level and $10kT$ above that of the gate. The channel then almost purely fills and the gate almost purely empties. Let the gate prefactor be 1, and let the channel prefactor rise from 1 to 3 when the neighbour is filled, a strong dependence assumed for illustration. Then $r_i(0)\simeq1$ and $r_i(1)\simeq3$, so the weights of 00, 10, 01, 11 are close to 1, 1, 1, 3. Equation (11) gives

$$C\simeq\frac{3\cdot1-1\cdot1}{6^2}=+0.056 .$$

Repulsion alone does not guarantee a negative covariance; the equilibrium ratio (3) is part of the argument. The example shows what the rate equations allow, not what a typical stack does. With the tunnelling factors used below for the hafnium-oxide stack, raising the level of trap 1 by $kT$ at fixed barrier increases its channel prefactor by only 6% and its gate prefactor by 22%, which favours a negative covariance. The neighbour's potential also raises the barrier along the tunnelling path, which makes both changes smaller.

## Two traps in a hafnium-oxide stack

Consider a Si/SiO$_2$/HfO$_2$/metal stack with $t=0.8$ nm of SiO$_2$ and 4.0 nm of HfO$_2$, so that $L=4.8$ nm. The relative permittivities are $\epsilon_s=3.9$ and $\epsilon_h=20$. The traps lie in the HfO$_2$ at $z_1=1.1$ nm and $z_2=1.5$ nm from the channel, with lateral distance $\rho=2.0$ nm. At the chosen bias their levels are $\varepsilon_1-\mu=-10$ meV and $\varepsilon_2-\mu=15$ meV, with $g_i=2$. At 300 K, $kT=25.85$ meV.

In unbounded HfO$_2$, with separation 2.04 nm, the repulsion would be $1440/(20\times2.04)=35.3$ meV. The electrodes and the SiO$_2$ layer change this. Treat channel and gate as metal planes. A potential component of in-plane wave number $k$ that vanishes at the channel, with continuous value and displacement at $z=t$, is in the HfO$_2$

$$A(z)=\sinh kt\,\cosh k(z-t)+\frac{\epsilon_s}{\epsilon_h}\cosh kt\,\sinh k(z-t).$$

The solution vanishing at the gate is $\sinh k(L-z)$. Joining them at a unit charge makes the displacement jump there by that charge. The required Wronskian is constant within the layer, and at $z=L$ it equals $kA(L)$. Summing over wave vectors gives, for $z_1<z_2$,

$$U=\frac{e^2}{2\pi\epsilon_0\epsilon_h}\int_0^\infty dk\,J_0(k\rho)\,\frac{A(z_1)\sinh k(L-z_2)}{A(L)}. \tag{20}$$

Numerical quadrature gives $U=27.4$ meV, just above $kT$. From (3) and (9),

$$x_1=2e^{10/25.85}=2.945,\qquad x_2=2e^{-15/25.85}=1.120,$$

$$u=e^{-27.43/25.85}=0.346,\qquad Z=1+2.9446+1.1195+1.1410=6.2051.$$

The joint probabilities (8) are $P_{00}=0.161$, $P_{10}=0.475$, $P_{01}=0.180$ and $P_{11}=0.184$. The mean occupancies are 0.658 and 0.364, and

$$C=-\frac{(1-0.346)\times2.945\times1.120}{6.205^2}=-0.056 .$$

The bound (18) is 0.065. Trap 1 is filled with probability 0.75 when trap 2 is empty and 0.50 when it is full. By (15), raising $\varepsilon_2$ by 1 meV raises $\langle n_1\rangle$ by $0.056/25.85=0.0022$.

Now move the Fermi level with the trap levels, $U$ and $T$ fixed. Shifts of $-50$ and $+50$ meV give $C=-0.017$ and $-0.015$; shifts of $\pm100$ meV leave less than 0.001 in magnitude. The slight asymmetry follows from (16): the centre of the curve lies at $2.5-17.9+13.7=-1.7$ meV relative to the original Fermi level.

For the voltage noise, take a gate area $S=50\times20$ nm$^2$ and spread each trapped charge evenly over it. One electron then shifts the threshold by

$$\eta_i=\frac{e(L-z_i)}{\epsilon_0\epsilon_hS},\qquad \eta_1=3.35\ \text{mV},\quad \eta_2=2.99\ \text{mV}.$$

The variance of $\eta_1n_1+\eta_2n_2$ is

$$\sigma^2=\sum_i\eta_i^2\langle n_i\rangle(1-\langle n_i\rangle)+2\eta_1\eta_2C=4.59-1.12=3.47\ \text{mV}^2,$$

so $\sigma=1.86$ mV. With the same mean occupancies and no covariance it would be 2.14 mV. Correlation thus lowers the standard deviation by 13% relative to that value.

## What a real stack changes

The permittivities, barriers and masses used here are rough typical values. The 4 nm HfO$_2$ layer is thick for a modern logic transistor, and the trap pair is deliberately close. If two traps were placed at random over this gate, the chance of a lateral distance below 2 nm would be about $\pi2^2/1000$, or 1%, ignoring edges. The example describes a rare strongly coupled pair, not an average one.

The largest change found comes from channel screening. If the metal plane is replaced by silicon without free carriers, of permittivity 11.7, the lower solution must join a field decaying into the silicon. The same quadrature then gives $U=34.3$ meV and $C=-0.069$, 23% larger in magnitude at fixed levels and temperature. At 398 K, fixed levels and $U=27.4$ meV give $C=-0.045$, a reduction of 20%.

Loss to the gate breaks detailed balance. It was estimated with tunnelling factors $\exp(-2\int\kappa\,dz)$, where $\kappa=\sqrt{2mB}/\hbar$ and $B$ is the local barrier. The zero-field barriers are 3.1 and 1.5 eV and the masses 0.42 and 0.20 electron masses in SiO$_2$ and HfO$_2$; the fields are 2.6 and 0.5 MV/cm, low for a stress test. With equal prefactors, the gate-to-channel rate ratios are $4\times10^{-4}$ for trap 1 and 0.03 for trap 2. Adding these as pure emission and solving the master equation numerically changes $C$ by 1%. A thinner film or a higher field brings the gate closer in the tunnelling sense, and this small correction should not be carried over to it.

Coherent tunnelling between the traps was estimated by a matrix element $Be^{-\kappa d}=6.6$ meV, with $B$ and $\kappa$ taken at the mean depth and $d=2.04$ nm. Using the thermal weights of the resulting two-level one-electron problem gives $C=-0.060$, 7% larger in magnitude. Lattice relaxation, omitted here, would reduce the matrix element. A second electron on one trap, with on-site repulsion 240 meV from a charge radius of 0.3 nm, has probability $4\times10^{-5}$ without tunnelling between the traps and $2\times10^{-4}$ with the matrix element above. If relaxation lowers that repulsion strongly, the restriction $n_i\le1$ must be dropped.

Two limits concern measurement. An uneven channel current can make single-trap steps differ from the charge-sheet values; this alters $\eta_i$ but not $C$. If the observation time does not greatly exceed the capture and emission times, the record samples the stationary distribution incompletely and need not show the covariance (12).

Numerical values quoted here were computed with a short program.
